**Thin metal film with diffuse surfaces: the logarithmic law and its limits**

For thickness d, bulk mean free path L and k = d/L, the program tests the expansion σ/σ0 = (3k/4)[ln(1/k) + 1 − γ] + k²/2 − (k³/16)[ln(1/k) + 31/12 − γ] + O(k⁴), where σ0 is the bulk conductivity and γ is Euler's constant. It asserts that the Fuchs-Sondheimer angular formula agrees with a finite-difference solution of the Boltzmann equation and with random electron paths, and that the expansion agrees with high-precision quadrature. Further assertions cover the nearly equal contributions of decades of grazing angle well between d/L and 1, the classical limit of a subband sum, and its saturation as L grows at fixed d. The output shows that the bare logarithm (3k/4) ln(1/k) comes within 5% of the full ratio only for L/d above about 3090, while the form with its constant does so for d/L below 0.18. For a 4 nm film with rough copper-like parameters (L = 40 nm), the resistivity rises from 1.66 to 7.91 µΩ cm. The program also sizes neglected effects one at a time: subband quantization adds 19% if the levels are taken as sharp and the hard walls sit at the nominal surfaces, and grain boundaries with assumed parameters add 82%. These are model estimates, not measured values.

## Program and output

```python
"""
Result under test: conductivity of a thin metal film with fully diffuse walls,
  sigma/sigma0 = (3k/4)[ln(1/k) + 1 - gamma] + k^2/2
                 - (k^3/16)[ln(1/k) + 31/12 - gamma] + O(k^4),   k = d/L,
whose leading term is the bare logarithm (3k/4) ln(1/k).
Symbols: d thickness, L bulk mean free path, gamma Euler's constant,
u = |cos(angle to film normal)|, kF Fermi wavevector, p wall specularity.
Film model: spherical Fermi surface, constant relaxation time, linear response.
Algebra in atomic units; printed numbers in engineering units.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 40
GAMMA = float(mp.euler)
BOHR_NM = sc.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]


def wall_factor(y):
    """Thickness-averaged shift for crossing length y mean free paths."""
    return 1 + np.expm1(-y) / y


def film_ratio(k):
    """Closed form of sigma/sigma0 through exponential integrals."""
    k = mp.mpf(k)
    return float(1 - 3 / (8 * k)
                 + 3 / (2 * k) * (mp.expint(3, k) - mp.expint(5, k)))


def angular_integral(k):
    """High-precision quadrature over the direction cosine."""
    k = mp.mpf(k)
    cuts = [mp.mpf(0), k / 30, k / 5, k]
    while cuts[-1] * 10 < 1:
        cuts.append(cuts[-1] * 10)
    cuts.append(mp.mpf(1))
    return mp.quad(lambda u: mp.mpf(3) / 2 * (1 - u**2)
                   * (1 - (1 - mp.exp(-k / u)) * u / k), cuts)


def bare_log(k):
    return 0.75 * k * np.log(1 / k)


def log_with_constant(k):
    return 0.75 * k * (np.log(1 / k) + 1 - GAMMA)


def specular_ratio(k, p):
    """sigma/sigma0 when a fraction p is reflected specularly."""
    def integrand(u):
        y = k / u
        loss = (1 - p) / (1 - p * np.exp(-y))
        return 1.5 * (1 - u * u) * (1 + loss * np.expm1(-y) / y)
    return quad(integrand, 0, 1, points=[k], limit=200)[0]


def boltzmann_ratio(k, p, steps=4000):
    """Finite-difference solution of u dh/ds + h = 1 across the film."""
    x, w = np.polynomial.legendre.leggauss(200)
    x, w = (x + 1) / 2, w / 2
    u, weight = x**2, 2 * x * w
    ds = k / steps
    denom = u / ds + 0.5
    carry, source = (u / ds - 0.5) / denom, 1 / denom
    driven, free = np.zeros_like(u), np.ones_like(u)
    driven_mean, free_mean = np.zeros_like(u), np.zeros_like(u)
    for _ in range(steps):
        new_driven, new_free = carry * driven + source, carry * free
        driven_mean += (driven + new_driven) / (2 * steps)
        free_mean += (free + new_free) / (2 * steps)
        driven, free = new_driven, new_free
    start = p * driven / (1 - p * free)
    return 1.5 * np.sum(weight * (1 - u**2) * (driven_mean + start * free_mean))


def subband_ratio(d, L, kF):
    """Hard-wall subbands at fixed density and relaxation time (atomic units)."""
    density = kF**3 / (3 * np.pi**2)
    kn = np.arange(1, int(2 * kF * d / np.pi) + 2) * np.pi / d

    def sheet_density(q):
        return np.sum(np.clip(q * q - kn**2, 0, None)) / (2 * np.pi)
    q = brentq(lambda s: sheet_density(s) - density * d, kF, 2 * kF)
    pop = np.clip(q * q - kn**2, 0, None)
    tau = L / kF
    return np.sum(pop * wall_factor(d / (kn * tau))) / np.sum(pop), np.sum(pop > 0)


def grain_ratio(k, alpha):
    """Mayadas-Shatzkes film: scattering rate raised by alpha/|n_x|."""
    x, w = np.polynomial.legendre.leggauss(240)
    x, w = (x + 1) / 2, w / 2
    u, phi = x[:, None], x[None, :] * np.pi / 2
    nx = np.sqrt(1 - u**2) * np.cos(phi)
    shrink = 1 / (1 + alpha / nx)
    return np.sum(w[:, None] * w[None, :] * 3 * nx**2 * shrink
                  * wall_factor(k / (u * shrink)))


# ---- Boltzmann equation solved on a grid, against the angular formula
for k in (0.1, 1.0):
    assert abs(boltzmann_ratio(k, 0.0) / film_ratio(k) - 1) < 2e-4
    assert abs(boltzmann_ratio(k, 0.2) / specular_ratio(k, 0.2) - 1) < 2e-4

# ---- random electron paths traced back to the last wall, whole Fermi sphere
rng = np.random.default_rng(7)
count = 2_000_000
nz = rng.uniform(-1, 1, count)
phi = rng.uniform(0, 2 * np.pi, count)
z = rng.uniform(0, 1, count)
path = np.where(nz > 0, z, 1 - z) / np.abs(nz)
sample = 3 * (1 - nz**2) * np.cos(phi)**2 * (-np.expm1(-0.1 * path))
mc_mean, mc_error = sample.mean(), sample.std() / np.sqrt(count)
assert mc_error < 0.003 * mc_mean
assert abs(mc_mean - film_ratio(0.1)) < 5 * mc_error

# ---- closed form and expansion, against high-precision quadrature
for k in (1e-1, 1e-2, 1e-3):
    full = angular_integral(k)
    assert abs(float(full) / film_ratio(k) - 1) < 1e-10
    km = mp.mpf(k)
    second = 3 * km / 4 * (mp.log(1 / km) + 1 - mp.euler) + km**2 / 2
    third = -(mp.log(1 / km) + mp.mpf(31) / 12 - mp.euler) / 16
    assert abs((full - second) / km**3 / third - 1) < 0.1 * k

# ---- bare logarithm approaches the full result, with the predicted slow error
previous = 1.0
for k in (1e-2, 1e-4, 1e-8, 1e-12):
    miss = 1 - bare_log(k) / film_ratio(k)
    assert 0 < miss < previous
    assert abs(miss * (np.log(1 / k) + 1 - GAMMA) / (1 - GAMMA) - 1) < 0.05
    previous = miss


# ---- where the logarithm comes from
def part(k, low, high):
    return quad(lambda u: 1.5 * (1 - u * u) * wall_factor(k / u),
                low, high, epsabs=0, epsrel=1e-8, limit=200)[0]


for low in (1e-4, 1e-3):
    assert abs(part(1e-6, low, 10 * low) / (0.75e-6 * np.log(10)) - 1) < 5e-3
grazing_constant = part(1e-6, 0, 1e-6) / 1e-6
assert abs(part(1e-3, 0, 1e-3) / 1e-3 / grazing_constant - 1) < 1e-3

# ---- example inputs: rough round values in the regime of copper
fermi_eV, L_nm, d_nm, T_K = 7.0, 40.0, 4.0, 300.0
kF = np.sqrt(2 * fermi_eV / HARTREE_EV)
L, d = L_nm / BOHR_NM, d_nm / BOHR_NM
k = d / L
sigma_unit = sc.e**2 / (sc.hbar * BOHR_NM * 1e-9)
sigma0 = kF**2 * L / (3 * np.pi**2) * sigma_unit
speed = np.sqrt(2 * fermi_eV * sc.e / sc.m_e)
density_SI = (sc.m_e * speed / sc.hbar)**3 / (3 * np.pi**2)
drude = density_SI * sc.e**2 * (L_nm * 1e-9 / speed) / sc.m_e
assert abs(drude / sigma0 - 1) < 1e-6
rho0 = 1e8 / sigma0
ratio = film_ratio(k)
rho = rho0 / ratio

# ---- subbands: classical limit, and saturation with growing L at fixed d
thick, long_path = 4000 / BOHR_NM, 40000 / BOHR_NM
assert abs(subband_ratio(thick, long_path, kF)[0] / film_ratio(0.1) - 1) < 2e-3
La, Lb = 1e6 / BOHR_NM, 1e7 / BOHR_NM
quantum_growth = 10 * subband_ratio(d, Lb, kF)[0] / subband_ratio(d, La, kF)[0]
classical_growth = 10 * film_ratio(d / Lb) / film_ratio(d / La)
assert abs(quantum_growth - 1) < 1e-3 and classical_growth > 1.15
quantum, bands = subband_ratio(d, L, kF)
d_quantum = np.sqrt(np.pi * L / kF)

# ---- heavier mass along the normal acts as a thicker film: k -> k sqrt(r)
r_test = 2.0
kvec = rng.uniform(-1.03, 1.03, (3, 3_000_000))
kvec[2] *= np.sqrt(r_test)
energy = kvec[0]**2 + kvec[1]**2 + kvec[2]**2 / r_test
kvec = kvec[:, np.abs(energy - 1) < 0.03]
vx2, vz = kvec[0]**2, np.abs(kvec[2]) / r_test
sampled = np.sum(vx2 * wall_factor(k / vz)) / np.sum(vx2)
assert abs(sampled / film_ratio(k * np.sqrt(r_test)) - 1) < 0.025

# ---- sizes of the neglected effects
reflect, p, dead_nm, hot_K, mass_ratio = 0.2, 0.2, 0.5, 400.0, 1.2
alpha = (L_nm / d_nm) * reflect / (1 - reflect)
assert abs(grain_ratio(k, 0.0) / ratio - 1) < 1e-3
rho_quantum = rho0 / quantum
rho_grain = rho0 / grain_ratio(k, alpha)
rho_spec = rho0 / specular_ratio(k, p)
core_nm = d_nm - dead_nm
rho_dead = rho0 / film_ratio(core_nm / L_nm) * d_nm / core_nm
L_hot = L_nm * T_K / hot_K
rho_hot = rho0 * (L_nm / L_hot) / film_ratio(d_nm / L_hot)
rho_mass = rho0 / film_ratio(k * np.sqrt(mass_ratio))
kT_eV = sc.k * T_K / sc.e
current = 1e10
gain_eV = current * rho * 1e-8 * L_nm * 1e-9

# ---- ranges of use
log_LD = brentq(lambda x: bare_log(np.exp(-x)) / film_ratio(np.exp(-x)) - 0.95, 3, 12)
need_LD = np.exp(log_LD)
k_good = brentq(lambda s: log_with_constant(s) / film_ratio(s) - 0.95, 0.01, 0.5)
L_need_mm = need_LD**2 * np.pi / kF * BOHR_NM * 1e-6

print(f"constant 1 - gamma: {1 - GAMMA:.4f}")
print("d/L, full ratio, bare log/full, log with constant/full:")
for s in (1e-1, 1e-2, 1e-3, 1e-6):
    f = film_ratio(s)
    print(f"  {s:.0e}  {f:.4e}  {bare_log(s)/f:.4f}  {log_with_constant(s)/f:.4f}")
print(f"bare log within 5% needs L/d above: {need_LD:.0f}")
print(f"log with constant within 5% for d/L below: {k_good:.3f}")
print(f"grazing part (u < d/L) divided by d/L, thin limit: {grazing_constant:.4f}")
print(f"Fermi energy (input): {fermi_eV:.1f} eV")
print(f"mean free path L (input): {L_nm:.1f} nm")
print(f"thickness d (input): {d_nm:.1f} nm")
print(f"temperature (input): {T_K:.0f} K")
print(f"Fermi wavevector: {kF / BOHR_NM:.2f} 1/nm")
print(f"bulk resistivity: {rho0:.3f} uOhm cm")
print(f"film ratio, closed form: {ratio:.4f}")
print(f"film ratio, Boltzmann grid: {boltzmann_ratio(k, 0.0):.4f}")
print(f"film ratio, random paths: {mc_mean:.4f} +- {mc_error:.4f}")
print(f"film ratio, bare log: {bare_log(k):.4f}")
print(f"film ratio, log with constant: {log_with_constant(k):.4f}")
print(f"film ratio, with k^2/2 added: {log_with_constant(k) + k*k/2:.4f}")
print(f"share of film current from u < d/L: {100*part(k, 0, k)/ratio:.1f} %")
print(f"film resistivity, full theory: {rho:.2f} uOhm cm")
print(f"film resistivity, bare log: {rho0/bare_log(k):.2f} uOhm cm")
print(f"film resistivity, log with constant: {rho0/log_with_constant(k):.2f} uOhm cm")
print("Neglected effects, one at a time (film resistivity, change):")
for name, value in (
        ("subband quantization", rho_quantum),
        (f"grains of size d, reflection {reflect}", rho_grain),
        (f"specularity {p}", rho_spec),
        (f"dead thickness {dead_nm} nm (apparent)", rho_dead),
        (f"{hot_K:.0f} K, L = {L_hot:.0f} nm", rho_hot),
        (f"normal/in-plane mass {mass_ratio}", rho_mass)):
    print(f"  {name}: {value:.2f} uOhm cm, {100*(value/rho - 1):+.1f} %")
print(f"grain parameter alpha: {alpha:.2f}")
print(f"occupied subbands: {bands}")
print(f"lowest subband u1 = pi/(kF d): {np.pi/(kF*d):.4f}")
print(f"grazing window empty below d = {d_quantum*BOHR_NM:.2f} nm")
print(f"L for bare log within 5% at that edge: {L_need_mm:.2f} mm")
print("film conductivity growth, d fixed, L from 1e6 to 1e7 nm:")
print(f"  classical factor {classical_growth:.4f}, subband factor {quantum_growth:.4f}")
print(f"thermal energy: {kT_eV:.4f} eV; over Fermi energy: {kT_eV/fermi_eV:.4f}")
print(f"energy gained over L at {current*1e-10:.0f} MA/cm2: {gain_eV:.2e} eV")
print("done: every assertion held")
```

Printed output:

```
constant 1 - gamma: 0.4228
d/L, full ratio, bare log/full, log with constant/full:
  1e-01  2.0913e-01  0.8258  0.9774
  1e-02  3.7759e-02  0.9147  0.9987
  1e-03  5.4984e-03  0.9422  0.9999
  1e-06  1.0679e-05  0.9703  1.0000
bare log within 5% needs L/d above: 3093
log with constant within 5% for d/L below: 0.183
grazing part (u < d/L) divided by d/L, thin limit: 0.9145
Fermi energy (input): 7.0 eV
mean free path L (input): 40.0 nm
thickness d (input): 4.0 nm
temperature (input): 300 K
Fermi wavevector: 13.55 1/nm
bulk resistivity: 1.655 uOhm cm
film ratio, closed form: 0.2091
film ratio, Boltzmann grid: 0.2091
film ratio, random paths: 0.2094 +- 0.0003
film ratio, bare log: 0.1727
film ratio, log with constant: 0.2044
film ratio, with k^2/2 added: 0.2094
share of film current from u < d/L: 43.6 %
film resistivity, full theory: 7.91 uOhm cm
film resistivity, bare log: 9.58 uOhm cm
film resistivity, log with constant: 8.10 uOhm cm
Neglected effects, one at a time (film resistivity, change):
  subband quantization: 9.39 uOhm cm, +18.7 %
  grains of size d, reflection 0.2: 14.37 uOhm cm, +81.6 %
  specularity 0.2: 6.34 uOhm cm, -19.8 %
  dead thickness 0.5 nm (apparent): 9.89 uOhm cm, +25.0 %
  400 K, L = 30 nm: 8.76 uOhm cm, +10.6 %
  normal/in-plane mass 1.2: 7.45 uOhm cm, -5.8 %
grain parameter alpha: 2.50
occupied subbands: 17
lowest subband u1 = pi/(kF d): 0.0579
grazing window empty below d = 3.04 nm
L for bare log within 5% at that edge: 2.22 mm
film conductivity growth, d fixed, L from 1e6 to 1e7 nm:
  classical factor 1.1792, subband factor 1.0000
thermal energy: 0.0259 eV; over Fermi energy: 0.0037
energy gained over L at 1 MA/cm2: 3.17e-05 eV
done: every assertion held
```
